\section*{Shell-averaged linear-response U for Hartree and Hartree-Fock energies}

\section*{Problem}

A shell of $M$ orthonormal spin orbitals exchanges electrons with a bath. The electrons interact in the shell only. Let $n$ be the shell block of the one-body density matrix, an $M\times M$ matrix with elements $n_{mm'}=\langle c^\dagger_{m'}c_m\rangle$, and let $N=\operatorname{Tr}n$. Two mean-field interaction energies are to be compared. The first is the Hartree form
\begin{equation}
E_{\rm H}=\tfrac12U_0N^2 ,\qquad U_0>0 .
\label{eq:EH}
\end{equation}
The second, $E_{\rm HF}$, is the expectation value of $\tfrac12U_0\hat N(\hat N-1)$ in a Slater determinant, with $\hat N=\sum_m c_m^\dagger c_m$.

A uniform shift $\alpha$ is added to all shell levels. The self-consistent response is $\chi=dN/d\alpha$. The response $\chi_0$ is the same derivative with the interaction potential frozen at its value for $\alpha=0$. Both are taken under the same constraint, either fixed total electron number or fixed chemical potential. The shell-averaged interaction parameter is defined as
\begin{equation}
U=\chi_0^{-1}-\chi^{-1}.
\label{eq:Udef}
\end{equation}

\begin{enumerate}
\item[(a)] Express $E_{\rm HF}$ through $n$ and find the potential that each energy produces in the shell.
\item[(b)] Find $U$ for the Hartree energy.
\item[(c)] Find $U$ for Hartree-Fock when the filling is uniform, $n=(N/M)\mathbb 1$, and stays uniform under the shift.
\item[(d)] Let each orbital be coupled by $t=2$ eV to one bath level of its own at zero energy. Take $M=10$, $U_0=4$ eV, a bare shell level $\varepsilon=-12$ eV and ten electrons in all. Follow the numbers for both energies.
\item[(e)] Is uniform filling of the unperturbed state sufficient for the result of (c)? Is it necessary?
\item[(f)] Does a non-zero $U$ show that an energy functional has a one-orbital self-interaction error?
\end{enumerate}

\section*{Solution}

\subsection*{(a) Energies and potentials}

The anticommutation rule $c_mc^\dagger_{m'}=\delta_{mm'}-c^\dagger_{m'}c_m$ gives
\begin{equation}
\hat N^2=\sum_{mm'}c_m^\dagger c_mc_{m'}^\dagger c_{m'}
=\hat N+\sum_{mm'}c_m^\dagger c_{m'}^\dagger c_{m'}c_m .
\end{equation}
The minus sign from the rule is absorbed by exchanging the last two operators. Hence $\hat N(\hat N-1)$ is the last double sum.

To average it, expand $c_m=\sum_i\phi_i(m)a_i$ in the orbitals from which the determinant is built. For occupied orbitals,
$\langle a_i^\dagger a_j^\dagger a_ka_l\rangle=\delta_{il}\delta_{jk}-\delta_{ik}\delta_{jl}$, and the average vanishes if an empty orbital appears. Since $n_{mm'}=\sum_{i\,\rm occ}\phi_i(m)\phi_i^*(m')$, the two terms give
\begin{equation}
\langle c_m^\dagger c_{m'}^\dagger c_{m'}c_m\rangle
=n_{mm}n_{m'm'}-n_{mm'}n_{m'm}.
\end{equation}
Summing over both indices,
\begin{equation}
E_{\rm HF}=\tfrac12U_0\left[N^2-\operatorname{Tr}n^2\right].
\label{eq:EHF}
\end{equation}

The potential $v$ is defined by $dE_{\rm int}=\operatorname{Tr}(v\,dn)$. With $dN=\operatorname{Tr}dn$ and $d\operatorname{Tr}n^2=2\operatorname{Tr}(n\,dn)$,
\begin{equation}
v_{\rm H}=U_0N\,\mathbb 1,\qquad
v_{\rm HF}=U_0\left(N\,\mathbb 1-n\right).
\label{eq:v}
\end{equation}
In the Hartree form an electron feels the whole shell charge, its own included. In Hartree-Fock the term $-n$ removes the part belonging to the orbital itself.

\subsection*{(b) Hartree energy}

Suppose first that the change of the interaction potential is uniform over the shell and proportional to the change of charge,
\begin{equation}
dv=K\,dN\,\mathbb 1 .
\label{eq:K}
\end{equation}
The electrons then see a total uniform shift $d\alpha+K\,dN$. By definition, $\chi_0$ is the response of $N$ to a uniform shift when nothing else changes. Therefore
\begin{equation}
dN=\chi_0\,(d\alpha+K\,dN).
\label{eq:dyson}
\end{equation}
Division by $\chi_0\,dN$ gives $\chi_0^{-1}=d\alpha/dN+K=\chi^{-1}+K$, so that
\begin{equation}
U=\chi_0^{-1}-\chi^{-1}=K .
\label{eq:UK}
\end{equation}
The hybridization, the bath spectrum and the constraint on the electron number enter through $\chi_0$ alone and cancel. This requires that $N$ be differentiable with respect to the shift, as for a gapped system at zero temperature or for smooth thermal occupations, and that the response not vanish. It also requires a non-interacting bath: a bath potential that changed with $\alpha$ would add a term to (\ref{eq:dyson}).

For the Hartree energy, (\ref{eq:v}) gives $dv_{\rm H}=U_0\,dN\,\mathbb 1$, whatever the form of $dn$. Thus $K=U_0$ and
\begin{equation}
U=U_0 .
\label{eq:UH}
\end{equation}
No assumption about the filling was needed. In the numerical output, five unequally filled orbitals in a shared random bath at fixed chemical potential, with $U_0=2$ eV, give $U=2.0000$ eV.

\subsection*{(c) Hartree-Fock with a uniform response}

If the filling stays uniform, $dn=(dN/M)\mathbb 1$, and (\ref{eq:v}) gives
\begin{equation}
dv_{\rm HF}=U_0\left(dN-\frac{dN}{M}\right)\mathbb 1 .
\end{equation}
This has the form (\ref{eq:K}) with $K=U_0(1-1/M)$. Equation (\ref{eq:UK}) then yields
\begin{equation}
U=U_0\,\frac{M-1}{M}.
\label{eq:UHF}
\end{equation}
An electron added evenly over the shell puts a fraction $1/M$ of its charge into each orbital. That fraction does not act on the orbital which holds it, while the other $M-1$ fractions do.

For $M=1$ the potential $v_{\rm HF}$ vanishes, $\chi=\chi_0$ and $U=0$. For $M\to\infty$ the excluded fraction vanishes and $U\to U_0$. With $U_0=4$ eV, a $p$ shell ($M=6$) gives 3.33 eV, a $d$ shell ($M=10$) 3.60 eV and an $f$ shell ($M=14$) 3.71 eV.

\subsection*{(d) Numbers for ten orbitals}

Let $D$ be the effective shell level, that is $\varepsilon$ plus the interaction potential. Each orbital and its bath level form the block
\begin{equation}
\begin{pmatrix}D&t\\t&0\end{pmatrix},\qquad
E_\pm=\tfrac12(D\pm R),\qquad R=\sqrt{D^2+4t^2}.
\end{equation}
Since $E_+E_-=-t^2<0$, each block has one negative and one positive level. Ten electrons fill the ten negative ones. The orbital filling is the derivative of the occupied level with respect to $D$, and a second derivative gives the frozen response $c$ of one orbital:
\begin{align}
n&=\frac{\partial E_-}{\partial D}=\frac12\left(1-\frac DR\right),
\label{eq:n}\\
c&=\frac{dn}{dD}=-\frac12\left(\frac1R-\frac{D^2}{R^3}\right)
=-\frac{2t^2}{R^3}.
\label{eq:c}
\end{align}
The last step uses $R^2-D^2=4t^2$. The response is negative because raising the shell level empties it.

\emph{Hartree.} Self-consistency requires $D=\varepsilon+U_0N$. The solution has $N=3.350$ and $D=-12+4(3.350)\approx1.40$ eV. Then $R=\sqrt{1.40^2+16}=4.24$ eV, and (\ref{eq:n}) returns $n=0.335$, as it must. From (\ref{eq:c}), $c=-8/4.24^3=-0.105$ eV$^{-1}$, so $\chi_0=10c=-1.05$ eV$^{-1}$. The self-consistent response, found by shifting the shell by $\pm1$ meV and converging again, is much smaller: $\chi=-0.202$ eV$^{-1}$. The inverses give
\begin{equation}
U=-0.951-(-4.951)=4.000\ \text{eV}.
\end{equation}

\emph{Hartree-Fock.} Now $D=\varepsilon+U_0(N-N/M)=\varepsilon+3.6\,N$ with energies in eV. The solution has $N=3.646$ and $D=1.125$ eV, hence $R=4.155$ eV and $\chi_0=-80/4.155^3=-1.115$ eV$^{-1}$. With $\chi=-0.2224$ eV$^{-1}$,
\begin{equation}
U=-0.897-(-4.497)=3.600\ \text{eV}.
\end{equation}
The two energies lead to different fillings and different $\chi_0$, but these differences drop out of $U$. The values agree with (\ref{eq:UH}) and (\ref{eq:UHF}).

\subsection*{(e) What uniformity is needed}

Let the orbitals have separate baths, consider solutions with diagonal $n$, and let each orbital with its bath keep a fixed integer number of electrons, as in (d). Orbital $m$ then responds to its own potential only, with frozen response $c_m<0$. In Hartree-Fock,
\begin{equation}
dn_m=c_m\left[d\alpha+U_0(dN-dn_m)\right].
\end{equation}
Collecting $dn_m$ on the left gives
\begin{equation}
dn_m=\frac{c_m}{1+U_0c_m}\,(d\alpha+U_0\,dN).
\end{equation}
Let $S=\sum_m c_m/(1+U_0c_m)$. Summation over $m$ gives $dN=S(d\alpha+U_0dN)$, hence $\chi^{-1}=S^{-1}-U_0$. With $\chi_0=\sum_mc_m$,
\begin{equation}
U=U_0+\frac1{\sum_mc_m}-\frac1S .
\label{eq:Ugen}
\end{equation}
If all $c_m=c$, the last two terms are $[1-(1+U_0c)]/(Mc)=-U_0/M$, and (\ref{eq:UHF}) returns. For separate baths, what matters is that the frozen responses are equal; the fillings themselves do not appear. With a shared bath, equal diagonal responses are not enough, because $dn$ can then have off-diagonal elements and (\ref{eq:K}) fails.

\emph{Uniform filling is not sufficient.} Take $\varepsilon=-U_0(M-1)/2=-18$ eV. At $n_m=\tfrac12$ the effective level is $D=-18+4(5-0.5)=0$, and (\ref{eq:n}) gives $n_m=\tfrac12$ for any coupling. Let five orbitals have $t=1.25$ eV and five $t=5$ eV. At $D=0$, (\ref{eq:c}) becomes $c=-1/(4t)$, so $c=-0.20$ and $-0.05$ eV$^{-1}$. Then
\begin{align}
\sum_mc_m&=5(-0.20)+5(-0.05)=-1.25\ \text{eV}^{-1},\\
S&=5\,\frac{-0.20}{0.20}+5\,\frac{-0.05}{0.80}=-5.3125\ \text{eV}^{-1},\\
U&=4-0.800+0.188=3.388\ \text{eV}.
\end{align}
The filling is uniform, yet $U$ is below 3.6 eV. The direct calculation with shifted levels gives the same 3.388 eV.

The sign of this deviation is general within this model if every $x_m=-c_m$ satisfies $U_0x_m<1$. The function $g(x)=x/(1-U_0x)$ has $g''=2U_0/(1-U_0x)^3>0$ and is convex. With $X=\sum_mx_m$, convexity gives
\begin{equation}
|S|=\sum_mg(x_m)\ \ge\ M\,g(X/M)=\frac{X}{1-U_0X/M},
\end{equation}
so $1/|S|\le1/X-U_0/M$. Inserting this in $U=U_0-1/X+1/|S|$ yields $U\le U_0(M-1)/M$, with equality only for equal $x_m$.

\emph{Uniform filling is not necessary.} To see when a uniform state is stable, consider the energy as a function of the fillings. Holding orbital $m$ at a given filling takes a level shift $w_m$, and the one-body energy obeys $\partial E_1/\partial n_m=-w_m$. Since $dn_m=c_m\,dw_m$, its second derivative is $-1/c_m=1/|c_m|$. For equal orbitals the total second-order change is
\begin{equation}
\delta^2E=\frac12\left(\frac1{|c|}-U_0\right)\sum_m\delta n_m^2
+\frac12U_0\Big(\sum_m\delta n_m\Big)^2 .
\end{equation}
For changes that keep $N$ fixed the last term vanishes, and stability requires $U_0|c|<1$.

Keep $\varepsilon=-18$ eV and set $t=0.8$ eV for all orbitals. The uniform state has $U_0|c|=4/(4\times0.8)=1.25$ and is unstable. Try fillings $\tfrac12\pm p$, five of each, so that $N=5$. The effective levels are $D=-18+4(5-\tfrac12\mp p)=\mp4p$ in eV. Equation (\ref{eq:n}) then demands $p=2p/R$, with $R$ in eV. For $p\ne0$ this means $R=2$ eV, hence $16p^2=4-4(0.8)^2=1.44$ and $p=0.3$. The fillings are 0.8 and 0.2.

At fixed $N$ the interaction energy changes by $-\tfrac12U_0Mp^2=-1.8$ eV. The hybridization energy per orbital, $-2t\sqrt{n(1-n)}$, rises from $-0.80$ to $-0.64$ eV, or by 1.6 eV in all. The polarized state is therefore lower by 0.2 eV. Because $c$ depends on $D^2$, both groups have the same $c=-2(0.64)/8=-0.16$ eV$^{-1}$, and now $U_0|c|=0.64<1$, so the state is stable against diagonal changes of the fillings. Rotations that mix a fuller with an emptier orbital, together with their bath levels, cost no energy, because all orbitals have the same coupling; a uniform shift does not act on these rotations, and $U$ is the same for every rotated state. The responses are equal although the fillings are not, and the calculation gives $U=3.600$ eV. The equality arises because the two groups have opposite effective levels. With equal couplings and a single bath level at zero energy for each orbital, two different fillings give the same response only if they add up to one.

\subsection*{(f) What the response measures}

For $n=(N/M)\mathbb 1$ the Hartree-Fock interaction energy is
\begin{equation}
E_{\rm HF}=\tfrac12U_0\left[N^2-M\frac{N^2}{M^2}\right]
=\tfrac12U_0\,\frac{M-1}{M}\,N^2 .
\end{equation}
Its curvature in $N$ is the $U$ of (\ref{eq:UHF}). When the orbitals have separate baths, as in (e), and all respond equally, the response thus measures the curvature along a straight path on which every orbital gains the same charge. This need not be the curvature along the path that the shell follows. In the polarized state of (e) the two groups feel different potentials, and the bending of the path then contributes to the curvature. In the first example of (e), where the responses are unequal, (\ref{eq:Ugen}) gives $U=3.388$ eV, while the curvature along the path is 3.289 eV.

One-orbital self-interaction concerns another path. Let $k$ orbitals be full and one have filling $f$, so that $N=k+f$ and $\operatorname{Tr}n^2=k+f^2$. Then
\begin{align}
E_{\rm H}&=\tfrac12U_0(k+f)^2,\\
E_{\rm HF}&=\tfrac12U_0\left[(k+f)^2-k-f^2\right]
=\tfrac12U_0\left[k(k-1)+2kf\right].
\end{align}
The Hartree energy has curvature $U_0$ in $f$. The Hartree-Fock energy is linear in $f$, so it has no spurious curvature on this path. Its slope $U_0k$ is the interaction cost of adding an electron to $k$ others. It jumps by $U_0$ when the next orbital begins to fill, because the next electron meets one electron more. The answer to (f) is therefore no: Hartree-Fock has $U=3.6$ eV in the example and zero one-orbital curvature.

This matters when $U$ is used in the correction $\tfrac12U\operatorname{Tr}(n-n^2)$. Added to the Hartree energy with $U=U_0$, it gives
\begin{equation}
E_{\rm H}+\tfrac12U_0(N-\operatorname{Tr}n^2)=E_{\rm HF}+\tfrac12U_0N .
\end{equation}
The one-orbital curvature is removed, and the last term is a constant level shift of $U_0/2=2$ eV. A constant shift leaves $K$ unchanged, so applying (\ref{eq:Udef}) to the corrected functional in the example of (d) gives 3.6 eV, not zero, as the numerical output confirms. A second correction on the strength of that value would be an error. On the one-orbital path the correction is $\tfrac12U(f-f^2)$, with curvature $-U$. Added to Hartree-Fock, it would turn the correct zero into $-3.6$ eV.

\section*{Calculated quantities}
\begin{verbatim}
M = 10, U0 = 4.0 eV, shell level = -12.0 eV, t = 2.0 eV
bath level = 0.0 eV, electrons in all = 10
[hartree] effective level D = 1.39865 eV
  N = 3.34966, n per orbital = 0.33497
  chi0 = -1.051398 /eV, chi = -0.201975 /eV
  1/chi0 = -0.95111 eV, 1/chi = -4.95111 eV
  measured U = 4.00000 eV
[hartree_fock] effective level D = 1.12532 eV
  N = 3.64592, n per orbital = 0.36459
  chi0 = -1.115038 /eV, chi = -0.222379 /eV
  1/chi0 = -0.89683 eV, 1/chi = -4.49683 eV
  measured U = 3.60000 eV
[hartree_plus_u] effective level D = 1.53844 eV
  N = 3.20512, n per orbital = 0.32051
  chi0 = -1.016341 /eV, chi = -0.218154 /eV
  1/chi0 = -0.98392 eV, 1/chi = -4.58392 eV
  measured U = 3.60000 eV
M =  1: U Hartree = 4.0000 eV, U HF = 0.0000 eV
M =  2: U Hartree = 4.0000 eV, U HF = 2.0000 eV
M =  6: U Hartree = 4.0000 eV, U HF = 3.3333 eV
M = 10: U Hartree = 4.0000 eV, U HF = 3.6000 eV
M = 14: U Hartree = 4.0000 eV, U HF = 3.7143 eV
three bath levels, M = 6, U0 = 2 eV: U HF = 1.6667 eV
shared random bath, M = 5, U0 = 2 eV: U Hartree = 2.0000 eV
  spread of its orbital fillings = 0.191
half filling: shell level = -18.0 eV
unequal t = 1.25 and 5.00 eV (five each):
  c = -0.2000 and -0.0500 /eV, U HF = 3.3882 eV
t = 0.8 eV: U0|c| uniform = 1.2500, polarized = 0.6400
  polarized fillings = 0.8000 and 0.2000
  E(polarized) - E(uniform) = -0.2000 eV
  U HF in the polarized state = 3.6000 eV
curvature, one orbital filled: Hartree = 4.0000 eV, HF = 0.0000 eV
curvature, uniform filling: HF = 3.6000 eV
HF second difference at integer N = 3: 4.0000 eV
HF plus measured U, one orbital filled: -3.6000 eV
\end{verbatim}
